# Energy lowering of a triangular silicon well by oxide penetration

In a triangular-well effective-mass model, an electron held against a silicon–oxide interface by a field of 0.5 MV/cm, behind a barrier of 3.1 eV, has its lowest level 4.3 meV below the value for an impenetrable wall. Yet the probability of finding it in the oxide is about 0.0007. The barrier energy is positive, so the small part of the wave inside the oxide cannot lower the energy by its potential there. The lowering comes from what the boundary does to the wave in the silicon.

## Model and result

Let $x$ be the distance from the interface, with silicon at $x>0$ and oxide at $x<0$. The electron has mass $m_s$ normal to the interface in silicon and $m_{ox}$ in the oxide. Energies are measured from the silicon band edge at $x=0^+$, and

$$V(x)=eFx\quad(x>0),\qquad V(x)=V_0\quad(x<0).$$

Here $e>0$ and $F>0$, so the force on the electron has magnitude $eF$ and points towards the oxide. The oxide is taken as flat and infinitely thick, which makes the levels truly bound. In-plane motion is left out at first. With

$$\lambda=\frac{\hbar}{\sqrt{2m_{ox}V_0}},\qquad r=\frac{m_{ox}}{m_s},\qquad \delta=r\lambda ,$$

the leading lowering below the hard-wall level $E_n^0$ is

$$\boxed{E_n^0-E_n\simeq eF\,\lambda\,\frac{m_{ox}}{m_s}=eF\delta .}$$

The length $\lambda$ is the decay length of the amplitude; the density decays over $\lambda/2$. The result is the leading term for a high barrier at fixed level index, field and masses.

The mass ratio comes from the matching rule. The Hamiltonian used is

$$-\frac{\hbar^2}{2}\frac{d}{dx}\left(\frac1m\frac{d\psi}{dx}\right)+V\psi=E\psi .$$

Integrating it from $-s$ to $s$ and letting $s\to0$ removes the terms in $V\psi$ and $E\psi$, since both are finite. Hence $\psi'/m$ is continuous, as is $\psi$. This choice conserves probability current, but it remains an effective-mass model of the interface. The heavy-mass valleys used below lie far from the zone centre along the interface normal; matching a single envelope to the oxide ignores this and the coupling of the two valleys at the interface, so the factor $m_{ox}/m_s$ is a model assumption for real Si/SiO$_2$.

## Hard-wall levels

In silicon,

$$-\frac{\hbar^2}{2m_s}\psi''+eFx\,\psi=E\psi .$$

Define

$$L=\left(\frac{\hbar^2}{2m_seF}\right)^{1/3},\qquad u=\frac{x}{L}-\frac{E}{eFL}.$$

The definition of $L$ gives $\hbar^2/(2m_sL^2)=eFL$. Since $\psi''=L^{-2}d^2\psi/du^2$ and $eFx=eFLu+E$, the equation becomes

$$-eFL\frac{d^2\psi}{du^2}+(eFLu+E)\psi=E\psi
\quad\Rightarrow\quad \frac{d^2\psi}{du^2}=u\psi .$$

The solution that decays into the silicon is $\mathrm{Ai}(u)$. A hard wall requires $\psi(0)=0$. If $-a_n$ are the zeros of $\mathrm{Ai}$, with $n=0,1,\ldots$, then

$$E_n^0=a_n eFL .$$

## Matching to the oxide

For $E<V_0$ the oxide solution that vanishes as $x\to-\infty$ is

$$\psi\propto e^{\kappa x},\qquad \kappa=\frac{\sqrt{2m_{ox}(V_0-E)}}{\hbar}.$$

Thus $\psi'(0^-)=\kappa\psi(0)$. Continuity of $\psi'/m$ gives

$$\frac{\psi'(0^+)}{m_s}=\frac{\kappa\psi(0)}{m_{ox}}
\quad\Rightarrow\quad
\frac{\psi(0)}{\psi'(0^+)}=\frac{m_{ox}}{m_s\kappa}\equiv\delta_E .$$

The tangent to the silicon wave at the interface therefore reaches zero at $x=-\delta_E$. To leading order the hard wall has moved into the oxide by $\delta$. Moving the origin of a potential of slope $eF$ by this distance lowers the energy by $eF\delta$.

To find the size of the error, write $E=eFL(a_n-\eta)$. At the interface $u=\eta-a_n$, and $\psi'(0^+)=\mathrm{Ai}'(\eta-a_n)/L$. The matching condition is

$$R(\eta)\equiv\frac{\mathrm{Ai}(\eta-a_n)}{\mathrm{Ai}'(\eta-a_n)}=d,
\qquad d=\frac{\delta_E}{L}.$$

Differentiate the ratio and use $\mathrm{Ai}''(u)=u\,\mathrm{Ai}(u)$:

$$R'=\frac{(\mathrm{Ai}')^2-\mathrm{Ai}\,\mathrm{Ai}''}{(\mathrm{Ai}')^2}
=1-(\eta-a_n)R^2 .$$

At $\eta=0$, $R=0$. Insert $R=\eta+c_2\eta^2+c_3\eta^3+\cdots$:

$$1+2c_2\eta+3c_3\eta^2+\cdots=1+a_n\eta^2+O(\eta^3).$$

So $c_2=0$ and $c_3=a_n/3$. Inverting $d=\eta+a_n\eta^3/3+O(\eta^4)$ gives

$$\eta=d-\frac{a_n}{3}d^3+O(d^4).$$

The lowering is $eFL\eta$. Its first term is $eFLd=eF\delta_E$, which becomes $eF\delta$ when $E$ is neglected beside $V_0$.

## The next correction

Two effects have the same order. First, the energy in the decay constant gives

$$\frac1\kappa=\lambda\left(1-\frac{E}{V_0}\right)^{-1/2}
=\lambda\left(1+\frac{E_n^0}{2V_0}+O(V_0^{-3/2})\right).$$

Replacing $E$ by $E_n^0$ is allowed here because their difference is itself of order $V_0^{-1/2}$.

Second, the cubic term changes the lowering by the relative amount $-a_n\delta^2/(3L^2)$. Since

$$\delta^2=r^2\frac{\hbar^2}{2m_{ox}V_0}=r\frac{\hbar^2}{2m_sV_0},
\qquad
\frac{\delta^2}{L^2}=r\frac{eFL}{V_0},$$

this amount is $-rE_n^0/(3V_0)$. Together,

$$E_n^0-E_n=eF\delta\left[1+\frac{E_n^0}{V_0}\left(\frac12-\frac r3\right)+O(V_0^{-3/2})\right].$$

The leading term does not depend on $n$ and cancels from spacings within one ladder. The bracket does depend on $n$, and the expansion fails when $E_n^0$ approaches $V_0$. The cubic term has relative size $a_n\delta^2/(3L^2)=rE_n^0/(3V_0)$, so the expansion also needs $rE_n^0\ll V_0$, which a light silicon mass makes harder to satisfy.

## Wells that are not triangular

Let $\phi$ be a normalized hard-wall state of energy $E^0$ in any smooth silicon potential $V(x)$, and $\psi$ the corresponding finite-barrier state of energy $E$. Multiply the equation for $\psi$ by $\phi$, that for $\phi$ by $\psi$, and subtract:

$$-\frac{\hbar^2}{2m_s}(\phi\psi''-\psi\phi'')=(E-E^0)\phi\psi .$$

The bracket on the left is the derivative of $\phi\psi'-\psi\phi'$. Integrate over $x>0$. The upper limit vanishes, and $\phi(0)=0$, so

$$E-E^0=-\frac{\hbar^2}{2m_s}\frac{\psi(0)\phi'(0)}{\int_0^\infty\phi\psi\,dx}.$$

To leading order $\psi(0)=\delta\phi'(0)$ and the integral is one. Hence

$$E^0-E\simeq\delta\,\frac{\hbar^2}{2m_s}|\phi'(0)|^2 .$$

The factor after $\delta$ is the mean force. To see this, multiply the equation for the real function $\phi$ by $2\phi'$ and integrate:

$$-\frac{\hbar^2}{2m_s}\left[\phi'^2\right]_0^\infty
+\int_0^\infty V(\phi^2)'dx=E\left[\phi^2\right]_0^\infty=0 .$$

Integration by parts turns the second term into $-\int V'\phi^2dx$, so

$$\frac{\hbar^2}{2m_s}|\phi'(0)|^2=\int_0^\infty V'(x)\phi^2dx=\langle V'\rangle .$$

For the triangular well $\langle V'\rangle=eF$ for each level. For another smooth well with a fixed potential, use $\delta\langle V'\rangle$ instead of $\delta$ times the surface force. A self-consistent potential is not fixed: at constant sheet density and depletion field it moves with the charge, and the lowering relative to the interface band edge returns to about $\delta$ times the surface force. With $5\times10^{12}$ cm$^{-2}$ electrons all placed in the lowest subband of the example below, the lowering is 7.9 meV in the frozen potential and 11.2 meV when the potential is updated.

## Worked example

The inputs are rough values for a heavily doped Si(100)/SiO$_2$ channel near threshold: $F=0.5$ MV/cm, $V_0=3.1$ eV, $m_s=0.916\,m_0$ and $m_{ox}=0.5\,m_0$, where $m_0$ is the free-electron mass. Then $eF=0.05$ eV/nm, $L=0.9405$ nm and $\lambda=0.1568$ nm. With $a_0=2.33811$,

$$E_0^0=2.33811\times0.05\times0.9405\ \text{eV}=109.95\ \text{meV}.$$

The wall offset and leading lowering are

$$\delta=0.1568\times\frac{0.5}{0.916}=0.0856\ \text{nm},$$

$$eF\delta=4.28\ \text{meV}=6.86\times10^{-22}\ \text{J}.$$

The next correction is

$$\frac{109.95}{3100}\left(\frac12-\frac{0.5459}{3}\right)=1.13\%,$$

which gives 4.327 meV. A numerical root of the full matching condition gives 4.326 meV and a level at 105.62 meV. These digits show the accuracy of the expansion, not the accuracy with which a real level is known.

Omitting the mass ratio would give $eF\lambda=7.84$ meV. The dependence on oxide mass is also easy to misread: at fixed $V_0$, $F$ and $m_s$, $\lambda\propto m_{ox}^{-1/2}$ but $\delta\propto m_{ox}^{1/2}$. A heavier oxide mass shortens the tail but increases the lowering. Changing $m_{ox}$ from 0.5 to $0.4\,m_0$ reduces the matched lowering to 3.87 meV.

## Where the energy goes

For a normalized bound state, the derivative of the energy with respect to a parameter is the mean derivative of the Hamiltonian. Varying $V_0$ therefore gives the oxide probability:

$$P=\frac{\partial E}{\partial V_0}\simeq\frac{eF\delta}{2V_0},$$

because $\delta\propto V_0^{-1/2}$. The estimate is $4.28/(2\times3100)=6.9\times10^{-4}$. The next term in the lowering varies as $V_0^{-3/2}$, so its relative contribution to this derivative is three times 1.13%, which raises the estimate to $7.1\times10^{-4}$. The lowest state of a finite-difference Hamiltonian gives $7.13\times10^{-4}$.

Varying $F$ with the oxide kept flat gives the first moment in silicon. Since $E_0^0\propto F^{2/3}$,

$$\int_0^\infty x|\psi|^2dx=\frac1e\frac{\partial E}{\partial F}
\simeq\frac{2E_0^0}{3eF}-\delta .$$

The first term is 1.466 nm. The finite-difference state gives a shift of 0.087 nm towards the oxide, close to $\delta$.

At leading order, the energy changes are thus $+eF\delta/2$ in the barrier potential and $-eF\delta$ in the silicon potential. Their sum with the kinetic change must be $-eF\delta$, so the kinetic energy changes by $-eF\delta/2$. In the example the barrier term is $PV_0=2.21$ meV. The electron pays this cost and gains more by relaxing towards the interface.

## Implementation

For a solver that covers silicon alone, replace $\psi(0)=0$ by

$$\psi(0)=\delta_E\psi'(0^+),\qquad
\delta_E=\frac{\hbar m_{ox}}{m_s\sqrt{2m_{ox}(V_0-E)}} .$$

Start with $E=E_n^0$ and update $\delta_E$ until the energy settles. At the final level of the example,

$$\delta_E=\frac{0.08558}{\sqrt{1-105.62/3100}}=0.0871\ \text{nm},
\qquad d=0.0926 .$$

Then $\eta\simeq d-a_0d^3/3=0.0920$. Multiplication by $eFL=47.0$ meV returns 4.32 meV, in line with the root to the digits carried.

For a grid that includes the oxide, place a node at the interface and put $1/m$ at the half-points between nodes:

$$(H\psi)_j=-\frac{\hbar^2}{2h^2}\left[\frac{\psi_{j+1}-\psi_j}{m_{j+1/2}}-\frac{\psi_j-\psi_{j-1}}{m_{j-1/2}}\right]+V_j\psi_j .$$

This form carries the same flux out of one cell and into the next. The interface node takes the mean potential $V_0/2$. The finite-difference values here use $h=0.005$ nm, 2.5 nm of oxide and 18 nm of silicon. The step must resolve $\lambda$, not just the wider silicon wave.

## The second valley ladder

Si(100) also has four valleys with a light normal mass, about $0.19\,m_0$. In the same one-mass oxide model, their hard-wall level is 185.74 meV, and the leading and matched lowerings are 20.6 and 20.2 meV. The separation between the lowest levels of the two ladders falls from $185.74-109.95\simeq75.8$ meV to $165.5-105.6=59.9$ meV.

This larger shift is less secure. These valleys lie at an in-plane wavevector of roughly $k=0.85\times2\pi/(0.543\ \text{nm})=9.84\ \text{nm}^{-1}$. If that wavevector is conserved and the oxide band is parabolic about zero wavevector, then $\kappa\simeq\sqrt{\lambda^{-2}+k^2}$. The leading lowering becomes about 11 meV and the ladder separation about 69 meV. The parabolic band is being used far from its minimum, so this is an estimate of sensitivity.

At 300 K, $k_BT=25.9$ meV. For non-degenerate electrons, with the in-plane masses fixed, replacing the hard wall by the finite barrier multiplies the population ratio of the lowest fourfold to the lowest twofold subband by $\exp[(20.2-4.3)/25.9]\simeq1.8$ in the first model, and by about 1.3 in the second. These numbers are for the bare triangular well with parabolic silicon bands. An energy-dependent mass $m_s[1+\alpha(E-V)]$ with a typical $\alpha=0.5$ eV$^{-1}$ lowers the two hard-wall levels by 1.2 and 3.2 meV, reduces the lowerings of the first model to 4.1 and 18.7 meV, and gives separations of about 74 and 59 meV. In the first model, adding the depletion curvature and the silicon-side image potential discussed below (held constant within 0.2 nm of the interface) changes the separations to about 68 and 54 meV and the factor to about 1.7. A mobility calculation that averages over valleys inherits this uncertainty.

## Use for a real interface

The chosen field and barrier are in the range of real silicon channels, but a single triangular potential is suited to low inversion density. For an acceptor density of $8\times10^{17}$ cm$^{-3}$, the depletion width $W=\epsilon_sF/(eN_A)$ is 40.4 nm and the band bending $eFW/2$ is 1.01 eV; $\epsilon_s$ is the silicon permittivity. An inversion density of $10^{11}$ cm$^{-2}$ changes the field across the layer by 0.015 MV/cm, or 3%. At $10^{13}$ cm$^{-2}$ the same linear estimate gives 1.5 MV/cm, so a self-consistent potential is needed. The largest omission sized here is the classical image potential. With relative permittivities 11.7 and 3.9, it repels the electron from the oxide and raises the level by 13.7 meV in a first-order hard-wall average, about three times the penetration lowering. The formula therefore gives one contribution to a subband energy, not the whole energy.

The image potential varies as $1/x$. Its average is finite for a hard wall, where $|\psi|^2\propto x^2$ near the interface, but diverges logarithmically when $\psi(0)\ne0$. A calculation with both penetration and image forces needs a transition layer or another physical short-distance cutoff. The repulsion also reduces the mean force and hence the penetration lowering. With the image term in the hard-wall potential, $\langle V'\rangle$ falls to about $0.67\,eF$ and $\delta\langle V'\rangle$ to 2.9 meV. Holding the image potential constant within 0.05 to 0.4 nm of the interface gives a lowering of 2.8–3.3 meV, or 3.1–3.4 meV when the attractive image on the oxide side is included. The bare value of 4.3 meV is thus reduced by roughly a fifth to a third, depending on the cutoff.

Three further effects change the level by less than the image energy in this example:

- **Depletion curvature.** The potential $eF(x-x^2/2W)$ lowers the hard-wall level by 1.62 meV. Its mean force is smaller by the factor $1-1.466/40.4=0.964$, so the leading rule $\delta\langle V'\rangle$ gives 4.12 meV, and scaling the matched 4.326 meV by the same factor gives 4.17 meV. Finite-difference diagonalization gives 4.17 meV.
- **Oxide field.** Without interface charge, continuity of displacement gives 1.5 MV/cm in the oxide, below a rough breakdown field of 10 MV/cm. Matching to the Airy solution that decays into the tilted barrier gives a lowering of 4.334 meV, a change of 0.2%.
- **Tunnelling.** For 2 nm of tilted oxide, the exponent $2\int\kappa\,dx$ is 24.4. Taking the classical round-trip time $2\sqrt{2m_sE}/(eF)$ and omitting the transmission prefactor gives a broadening of order $10^{-13}$–$10^{-12}$ eV. This is negligible for the level position, though it does not by itself settle whether the gate current is acceptable.

Within the twofold ladder the next subband lies 82 meV higher, and in the triangular well the leading shift does not alter that spacing. With the image potential (held constant within 0.2 nm) and the depletion curvature, $\langle V'\rangle$ depends on the level and penetration changes the spacing by about 0.3 meV. The penetration correction matters more for the charge position and for comparisons between valleys than for spacings within that ladder.
